Why the RLDA Misjudges the Relativistic Exchange Correction of 1s² Ions

**Question.** The relativistic LDA (RLDA) takes its exchange energy from the relativistic uniform electron gas. Why does it misjudge the relativistic exchange correction of a bound pair of electrons, and by how much, for a 1s² ion along Z?

**Answer.** Two features of the gas should not be carried over to the ion. Gas electrons exchange convection currents between different plane waves, while the 1s² pair has one spatial orbital and only a spin current. And the relativistic smearing of charge, which the gas shows as an explicit c-dependence, is already inside the ion's Dirac density. The conventions are Hartree units, c = 1/α, point nucleus, no-pair approximation, exchange only. With (f|g) = ∬f(r)g(r′)/|r−r′|, "correction" means the transverse energy E^T plus ΔE^L = E^L[n^Dirac] − E^NR[n^Schrödinger]. Exact and local functionals are evaluated on the same densities.

**Exact exchange in the ion.** Let ρ_ab = ψ_a†ψ_b and j_ab = ψ_a†αψ_b. A local potential cancels in ψ_a†Hψ_b − (Hψ_a)†ψ_b, leaving

(ε_b − ε_a)ρ_ab = −ic ∇·j_ab.

Both 1s levels have one energy, so the photon frequency is zero and ∇·j_ab = 0: there is no retardation and no gauge dependence, and the interaction is (1 − α₁·α₂)/r₁₂. Exchange carries a minus sign, hence

E^L = −½Σ_ab(ρ_ab|ρ_ba),  E^T = +½Σ_ab(j_ab|·j_ba).

The spinors are ψ_a = (Pχ_a, −iQσ·r̂χ_a)/(r√4π). Since (σ·r̂)² = 1, ρ_ab = δ_ab ρ with ρ = D/4πr², D = P² + Q², and n = 2ρ. Thus E^L = −(ρ|ρ) ≡ −F⁰ = −¼(n|n) = −E_H[n]/2. As a functional of n this contains no c at any Z.

For the current, −i[σ_i, σ_k]r̂_k = 2(r̂×σ)_i gives j_ab = 2PQ r̂×σ_ab/4πr². Its trace vanishes, so the Hartree current is zero. From tr σ_kσ_l = 2δ_kl,

Σ_ab(r̂×σ_ab)·(r̂′×σ_ba) = 2Σ_k(r̂×e_k)·(r̂′×e_k) = 2(3 − 1)cosθ = 4cosθ.

Only l = 1 of the Laplace expansion survives, with ∬dΩdΩ′cos²θ = (4π)²/3. Collecting ½·2²·4·⅓,

E^T = (8/3)M¹,  M¹ = ∬PQ(r) PQ(r′) r_</r_>² dr dr′.

At leading order in 1/c the small component is σ·p/2c times the large one, so Q = r(P/r)′/2c and j_ab = ∇ρ×σ_ab/2c. In Fourier space the same trace gives Σ|q×σ_ab|² = 4q², which cancels the 1/q² of the kernel:

E^T → ½·4π·(4/4c²)∫ρ² = (π/2c²)∫n²,

for any 1s shape.

**The gas.** For plane-wave spinors u, u′ with q = k − k′, K = (k+k′)/2 and ω the energy difference, in Coulomb gauge and with both momenta in the Fermi sphere,

e^L = −½∬d³k d³k′(2π)⁻⁶ (4π/q²) Σ_spin|u†u′|²,
e^T = +½∬d³k d³k′(2π)⁻⁶ [4π/(q² − ω²/c²)] Σ_spin|(u†αu′)_⊥|².

Set k_F = 1. At fixed q along z, K fills a lens whose half K_z > 0 has discs of radius² 1 − t², t = K_z + q/2 ∈ [q/2, 1]. With d³q/q² = 4πdq and ∫₀²dq∫_{q/2}¹dt = ∫₀¹2t dt,

∬1/q² = 4π·2π∫2t(1−t²)dt = 4π²,
∬K_⊥²/q² = 4π·π∫2t(1−t²)²dt = 4π²/3,

since a disc contributes πR² or πR⁴/2 and there are two halves. The first gives e^NR = −½·2·4π·4π²k_F⁴/(2π)⁶ = −k_F⁴/4π³. The second, divided by (4π/3)², gives ⟨K_⊥²/q²⟩ = 3/4.

At order 1/c², u = N(χ, σ·kχ/2c) with N² = 1 − k²/4c², and σ_iσ_j = δ_ij + iε_ijlσ_l yields

u†u′ = 1 − q²/8c² + iσ·(k×k′)/4c²,  u†αu′ = (2K − iq×σ)/2c.

Terms linear in σ drop out of the spin traces, so Σ|u†u′|² = 2(1 − q²/4c²) and Σ|(u†αu′)_⊥|² = (2K_⊥² + q²)/c². Using ∫d³k/(2π)³ = n/2 and dropping ω² at this order,

δe^L = −½(n/2)²·4π·(−2/4c²) = πn²/4c²,
e^spin = ½(n/2)²·4π/c² = πn²/2c²,
e^conv = ½(n/2)²·4π·2·(3/4)/c² = 3πn²/4c².

With n = k_F³/3π² and β = k_F/c, πn²/c² = −(4/9)β²e^NR. Writing e = e^NR Φ, this means Φ_L = 1 − β²/9 and Φ_T = −5β²/9. For large β the full integrals are needed. Their closed forms, with η = √(1+β²), A = arsinh β,

S = (η/β − A/β²)²,  W = 1/3β² + 2ηA/3β − 2η⁴ln η/3β⁴,
Φ_L = 5/6 + W − S/2,  Φ_T = 1/6 − W − S,

are not derived here; the numerical check tests them to 10⁻⁸ against quadrature of the two defining integrals with explicit spinors at β = 0.1, 1 and 3. At β = 1, Φ_L = 0.9315 and Φ_T = −0.3574.

**Transverse error.** The gas spin term equals the ion's whole E^T at order 1/c². The convection term K is the plane-wave form of φ_i*∇φ_j − φ_j∇φ_i*, which vanishes for a single real orbital. The RLDA keeps it, so

E^T_RLDA/E^T → (π/2 + 3π/4)/(π/2) = 5/2.

The ratio also holds for several closed s shells. Their convection transition currents are radial, hence curl-free, and have no transverse part, while the spin currents ∇(φ_iφ_j)×σ/2c give Σ_ij∫φ_i²φ_j² = ∫ρ² as before. Once p or higher orbitals are occupied, transverse convection currents appear and the argument does not fix the ratio.

**Longitudinal error.** Let g be the real large component. At order 1/c², ρ = g² + |∇g|²/4c². The Foldy–Wouthuysen (FW) orbital φ = g − ∇²g/8c² has φ² = g² − g∇²g/4c², so

ρ − φ² = (|∇g|² + g∇²g)/4c² = ∇²ρ/8c².

Then, since ∇²(1/r) = −4πδ,

E^L = −(φ²|φ²) − (2/8c²)(ρ|∇²ρ) = E^NR[n_FW] + (π/c²)∫ρ² = E^NR[n_FW] + (π/4c²)∫n².

The ion therefore has the same contact term as the gas, measured from n_FW = 2φ². A density functional, however, is given n. For two electrons in one orbital E^NR[n] = E^NR[n_FW] + (1/8c²)∫v_x∇²n, so

E^L − E^NR[n] = (π/4c²)∫n² − (1/8c²)∫v_x∇²n.

With v_x = −v_H/2 and ∇²v_H = −4πn, two integrations by parts give ∫v_x∇²n = 2π∫n², and the terms cancel, as −E_H/2 requires. In the gas ∇²n = 0 and only the first survives, so the RLDA counts it twice in the ion.

Inserting v_x^LDA = −(3n/π)^{1/3} instead and integrating by parts once turns the second term into −(1/24c²)(3/π)^{1/3}∫n^{−2/3}|∇n|². For the hydrogenic density |∇n| = 2Zn, and with E^LDA = −¾(3/π)^{1/3}∫n^{4/3} it equals (2/9)Z²α²E^LDA = −0.1191 Z³α², cancelling 95% of the spurious 0.1250 Z³α². The 95% belongs to the hydrogenic shape at order 1/c² and suggests that a gradient term of relativistic-GGA type can address this error at low Z; the expression is a two-electron estimate, not the gradient expansion of the gas. It does not carry to high Z: on the point-nucleus Dirac density its integrand behaves as r^{8(γ−1)/3} near the origin (γ = √(1−Z²α²)), which gives −16.6 Ha against the spurious 4.66 Ha for hydrogenic Z = 90 and diverges once γ ≤ 5/8; a finite (Gaussian) nucleus removes the singularity but still leaves −14.1 Ha against 4.64 Ha at Z = 90. The convection error has no such partner in this derivation.

**Formulas along Z.** For bare-nucleus Dirac orbitals, the leading order in 1/Z, P and Q are ∝ r^γe^{−Zr} with γ = √(1−Z²α²). The 1/r terms of P′ − P/r = [2c + (ε + Z/r)/c]Q require Q/P = (γ−1)/Zα = −√((1−γ)/(1+γ)), so PQ = −(Zα/2)D, with D = (2Z)^a r^{a−1}e^{−2Zr}/Γ(a), a = 2γ+1. Substituting s = tw, r = (1−t)w,

∬_{s<r}s^{m−1}r^{k−1}e^{−s−r} = Γ(m+k)B(m,k),  B(m,k) = ∫₀^{½}t^{m−1}(1−t)^{k−1}dt.

The kernel 1/r_> gives (m,k) = (a, a−1) and r_</r_>² gives (a+1, a−2), each with a factor 2·2Z/Γ(a)². Define G = Γ(4γ+1)/Γ(2γ+1)². Then M¹ = (Zα/2)²·4ZG·B(2γ+2, 2γ−1) and

E^T = (8/3)Z³α² G B(2γ+2, 2γ−1).

For F⁰ = 4ZG B(a, a−1): the map t → 1−t gives B(a−1,a) + B(a,a−1) = Γ(a)Γ(a−1)/Γ(2a−1) = 1/(2γG), and integrating d[t^{a−1}(1−t)^{a−1}] gives B(a−1,a) − B(a,a−1) = 2^{−4γ}/2γ. Half the difference yields

F⁰ = (Z/γ)(1 − G/2^{4γ}).

At γ = 1, G = 6, so F⁰ = 5Z/8, and B(4,1) = 1/64 gives E^T = Z³α²/4. With the digamma difference Ψ(5) − Ψ(3) = 1/3 + 1/4,

dF⁰/dγ = −5Z/8 − (3Z/8)(7/3 − 4ln2) = −(3Z/2)(1 − ln2).

Since δγ = −Z²α²/2, ΔE^L = −¾(1−ln2)Z³α² = −0.2301 Z³α².

For the LDA, E^LDA ∝ [(2Z)^{2γ+1}/Γ(2γ+1)]^{4/3}Γ(s)(3/8Z)^s, s = (8γ+1)/3, equal to −0.5361 Z at γ = 1. There its logarithmic derivative is (8/3)[ln2Z − Ψ(3) + Ψ(3) − ln(8Z/3)] = (8/3)ln(3/4), so the density change contributes (4/3)ln(4/3)(−0.5361) = −0.2056 in units of Z³α². With ∫n² = 4(Z³/π)²·8π/(4Z)³ = Z³/2π, the explicit RLDA terms are 1/8 and 5/8. In these units:

longitudinal: exact −0.2301, LDA −0.2056 (89% of exact), RLDA −0.0806 (35%);
total: exact −0.2301 + 0.25 = 0.0199, RLDA −0.0806 + 0.625 = 0.5444.

The exact parts nearly cancel while both RLDA errors are positive, so the totals differ by a factor of 27 at this order for hydrogenic orbitals.

Screening is included by solving the longitudinal problem self-consistently with v_x = −v_H/2, which here is both the optimized effective potential and Dirac–Coulomb Hartree–Fock, with E^T to first order. For He, E^T = 6.378×10⁻⁵ Ha against the contact value 6.379×10⁻⁵ Ha, and the ratio is 2.4998, in agreement with the 1/c² limits. For Z = 10, 30, 60, 90 the transverse ratio is 2.49, 2.43, 2.28, 2.18, and the RLDA share of ΔE^L is 0.36, 0.38, 0.45, 0.54. At every computed Z the nonrelativistic LDA lies closer to the exact ΔE^L than the RLDA does.

Evaluated on the Dirac density, the 1/c² contact formulas fail at high Z. At Z = 90 the contact value is 21.3 Ha against the exact 11.3 Ha, and 5/2 of it, 53 Ha, is more than twice the RLDA's 24.6 Ha. For the RLDA the reason is that β is of order 1 over the bulk of the 1s shell (weighted mean 1.17, below), where |Φ_T| falls well below 5β²/9: the next series term is +59β⁴/180, and at β = 1 the values are 0.357 and 0.556. The leading-order hydrogenic values Z³α²/4 = 9.7 Ha and 5Z³α²/8 = 24.3 Ha, which use the Schrödinger density, lie much closer to the hydrogenic 11.4 and 24.9 Ha. For the RLDA this closeness is a cancellation: the contraction of the density raises the energy, while the fall of |Φ_T| below 5β²/9 lowers it. On the Dirac density both energies lie below their contact values by similar factors, 0.53 for the exact one and 0.46 for the RLDA; that the ratio is above 2 at the computed Z ≤ 90 is a numerical finding, not derived here, and its decrease does not continue: for point-nucleus hydrogenic orbitals the ratio has a minimum near Z = 90 and rises again (2.19 at Z = 100, 2.36 at Z = 120).

**Th⁸⁸⁺.** With Zα = 0.656762, γ = 0.754098, G = 3.426240, B = 0.032150 and Z³α² = 38.8202 Ha, the hydrogenic forms give

F⁰ = (90/0.754098)(1 − 3.426240/2^{4γ}) = 68.81 Ha,
E^T = (8/3)(38.8202)(3.426240)(0.032150) = 11.40 Ha.

Self-consistently M¹ = 4.22894 Ha, so E^T = 11.277 Ha, and the mean β weighted by the LDA exchange energy density is 1.17. The corrections are

exact: (−68.453 + 56.028) + 11.277 = −1.148 Ha = −31 eV,
RLDA: (−59.434 + 48.060) + 4.614 + 24.598 = 17.837 Ha = 485 eV.

The exact total has changed sign from its small positive leading-order value, because |ΔE^L| = 12.425 Ha now exceeds E^T. The RLDA error relative to the exact correction, 18.985 Ha (517 eV), consists of 24.598 − 11.277 = 13.321 Ha transverse, 4.614 Ha spurious longitudinal, and 12.425 − 11.375 = 1.05 Ha from the LDA's response to the contracted density. It is more than twice the 7.97 Ha error of the LDA in the nonrelativistic exchange energy of this ion. These digits hold for a point nucleus. A Gaussian nucleus of rms radius 5.785 fm, used in both the Dirac and the Schrödinger problem, moves E^T to 11.23 Ha, the exact correction to −1.08 Ha (−29 eV), the RLDA one to 17.81 Ha and the RLDA error to 18.89 Ha. Correlation and a self-consistent RLDA density are omitted and would shift the digits further.

Computed values

```
c = 137.035999 a.u., hartree = 27.211386 eV
series: PhiL-1 = -1/9 b^2 + 13/180 b^4; PhiT = -5/9 b^2 + 59/180 b^4
gas beta=0.1: PhiL=0.998896 PhiT=-0.005523 total=0.993373
gas beta=1.0: PhiL=0.931478 PhiT=-0.357356 total=0.574122
gas beta=3.0: PhiL=0.837690 PhiT=-0.926656 total=-0.088966
gas, beta=0.01, energy density in pi n^2/c^2:
  L=0.2500 T=1.2499 spin=0.5000 convection=0.7500 Gaunt=1.4999 retardation=-0.2500
hydrogenic nonrel.: exact -0.62500 Z Ha, LDA -0.53607 Z Ha
coefficients in Z^3 alpha^2 Ha (quadrature at Z=1 | formula):
  dL_exact: -0.23015 | -0.23014
  T_exact: 0.25000 | 0.25000
  dL_LDA: -0.20563 | -0.20563
  L_RLDA_explicit: 0.12500 | 0.12500
  T_RLDA: 0.62499 | 0.62500
  formula: dL_RLDA=-0.08063, share of exact 0.350, LDA share 0.893
  formula: total exact=0.01986 RLDA=0.54437 ratio=27.4
  F0[FW]-F0[Dirac]=0.12502, (pi/4)int n^2=0.12500
  -(1/8)int vx lap n: exact vx -0.12500, LDA vx -0.11913, share 0.953
hydrogenic, transverse (Ha): exact, RLDA, ratio, (pi/2c^2)int n^2
  Z=2: 0.000106509 0.000266235 2.4996 0.000106534
  Z=10: 0.0133339 0.0332167 2.4911 0.0134118
  Z=30: 0.364693 0.885141 2.4271 0.384817
  Z=60: 3.06003 6.96944 2.2776 3.87146
  Z=90: 11.4033 24.855 2.1796 21.6211
hydrogenic, dL (Ha): exact, LDA, RLDA explicit, RLDA, RLDA/exact
  Z=2: -9.80552e-05 -8.76112e-05 5.32451e-05 -3.43662e-05 0.3505
  Z=10: -0.0122967 -0.0109891 0.00663703 -0.00435208 0.3539
  Z=30: -0.341297 -0.305513 0.175569 -0.129944 0.3807
  Z=60: -3.02182 -2.72264 1.35193 -1.37071 0.4536
  Z=90: -12.5611 -11.494 4.66047 -6.8335 0.5440
self-consistent, transverse (Ha): exact, RLDA, ratio, (pi/2c^2)int n^2
  Z=2: 6.37774e-05 0.000159428 2.4998 6.37895e-05
  Z=10: 0.0121099 0.0301752 2.4918 0.0121777
  Z=30: 0.353252 0.857948 2.4287 0.372463
  Z=60: 3.01112 6.86446 2.2797 3.80298
  Z=90: 11.2772 24.598 2.1812 21.3083
self-consistent, dL (Ha): exact, LDA, RLDA explicit, RLDA, RLDA/exact
  Z=2: -6.30958e-05 -5.7769e-05 3.18848e-05 -2.58843e-05 0.4102
  Z=10: -0.0113089 -0.0101442 0.0060296 -0.00411456 0.3638
  Z=30: -0.331863 -0.297428 0.170199 -0.127229 0.3834
  Z=60: -2.97782 -2.68466 1.33188 -1.35278 0.4543
  Z=90: -12.4253 -11.3747 4.61367 -6.76102 0.5441
Th88+ hydrogenic: Z alpha=0.656762 gamma=0.754098 Gamma ratio=3.426240 B=0.032150
  F0=68.81106 Ha, xT=11.40325 Ha, Z^3 alpha^2=38.8202 Ha
Th88+ SCF Dirac: eps=-4549.2149 Ha, E=-9166.8830 Ha, M1=4.22894 Ha
  Dirac density: xL=-68.4533 LDA=-59.4344 RLDA-L=-54.8207 Ha
  nonrel.: E=-8043.8610 x=-56.0280 LDA=-48.0597 Ha
  exchange-weighted mean beta=1.166
  transverse: exact 306.9 eV, RLDA 669.3 eV; spurious L 125.5 eV
  total correction: exact -1.1481 Ha = -31.2 eV, RLDA 17.8370 Ha = 485.4 eV
  RLDA error 18.9851 Ha = 516.6 eV; nonrel. LDA error 7.9682 Ha
```
